\section*{Single-Defect Breakdown Probability of an Ultrathin Oxide in the Sphere Model}

\section{What must be counted}

A reliability calculation that treats every defect in a very thin oxide as a breakdown path can predict too many failures. In the example below, a device contains 1.4 defects on average, but only 0.40 of them on average can connect the two interfaces alone. Counting all defects overstates the mean number of single-defect paths by a factor of 3.5. The opposite error is also possible: a formula for the connecting defects, used outside its thickness range, can give a negative probability.

The correct count follows from geometry. Let the oxide fill $0<z<d$ over a lateral area $A$. Each defect is a conducting sphere of radius $r$ with its centre inside the oxide. A sphere contacts an interface if it reaches that plane. The centres form a homogeneous Poisson process of density $\rho$ per unit volume: their total number has a Poisson distribution with mean $\rho Ad$, and, once the number is given, their positions are independent and uniform. The density is the value at the moment considered. How stress, time and temperature produce it is a separate problem.

For $r\le d\le 2r$, the probability that at least one sphere alone joins both interfaces is
\begin{equation}
P_1=1-\exp[-\rho A(2r-d)].
\label{eq:main}
\end{equation}
This is the probability of a single-defect path. Two overlapping spheres can also form a path, and their contribution is bounded separately below.

\section{The window for a bridging centre}

A sphere centred at height $z$ extends from $z-r$ to $z+r$. It reaches the bottom interface if $z-r\le0$, and the top interface if $z+r\ge d$. Both conditions hold when
\begin{equation}
d-r\le z\le r.
\label{eq:window}
\end{equation}
The centre must also lie inside the oxide. If $d\ge r$, the lower limit $d-r$ is not negative and the upper limit $r$ does not exceed $d$, so the whole window is available. If also $d\le2r$, the limits are in the right order. The width is then
\begin{equation}
w=r-(d-r)=2r-d.
\label{eq:width}
\end{equation}

Outside this range the window must be cut off by the oxide or set to zero:
\begin{equation}
w(d)=
\begin{cases}
d, & 0<d<r,\\
2r-d, & r\le d\le2r,\\
0, & d>2r.
\end{cases}
\label{eq:allwidths}
\end{equation}
For $d<r$ every centre in the oxide bridges, so the width cannot exceed $d$. For $d>2r$ the sphere's diameter is too small to span the film. The expressions agree at both joins: the width is $r$ at $d=r$ and zero at $d=2r$. An implementation that accepts arbitrary thickness should use (\ref{eq:allwidths}) in place of $2r-d$.

\section{From one defect to a whole device}

Let $M=\rho Ad$ be the mean total number of defects. Since a centre is uniformly distributed in height, its chance of bridging is
\begin{equation}
p=\frac{w}{d}.
\end{equation}
If the device contains $n$ defects, none of them bridges with probability $(1-p)^n$, because their positions are independent. Averaging over the Poisson distribution of $n$ gives
\begin{align}
P(\text{no bridge})
&=\sum_{n=0}^{\infty}e^{-M}\frac{M^n}{n!}(1-p)^n\nonumber\\
&=e^{-M}\sum_{n=0}^{\infty}\frac{[M(1-p)]^n}{n!}\nonumber\\
&=e^{-M}e^{M(1-p)}=e^{-Mp}.
\label{eq:sum}
\end{align}
The third line uses the series of the exponential function. The exponent is
\begin{equation}
N_1=Mp=\rho Ad\,\frac{w}{d}=\rho Aw,
\label{eq:N1}
\end{equation}
which is the mean number of bridging defects. Subtracting (\ref{eq:sum}) from one and inserting $w=2r-d$ proves (\ref{eq:main}).

For $N_1\ll1$, expansion of the exponential gives
\begin{equation}
P_1=N_1-\frac{N_1^2}{2}+\cdots .
\end{equation}
The leading term is the mean number of bridges. The next term corrects for devices that contain more than one bridge but fail only once. In floating-point work, $P_1$ should be evaluated as $-\mathrm{expm1}(-N_1)$, which avoids subtracting two nearly equal numbers when $N_1$ is small.

For $w>0$ the result can be inverted. From $1-P_1=e^{-\rho Aw}$,
\begin{equation}
\rho=-\frac{\ln(1-P_1)}{Aw}.
\label{eq:inverse}
\end{equation}
The density at which $P_1=1-1/e$, about 63\%, is therefore $\rho_{63}=1/(Aw)$. At fixed $r$ and $d$, a larger device reaches this probability at a lower density.

\section{When two defects form the path}

Equation (\ref{eq:main}) can stand for the total breakdown probability only if paths of several spheres add little to it, which is the case when such paths are rare compared with single-defect paths or when a single-defect path is almost certain. For $d\le2r$ these paths have a simple structure. Since $d-r\le r$, every centre satisfies at least one of $z\le r$ and $z\ge d-r$, so every sphere touches at least one interface. A sphere that does not bridge is either bottom-only, with $z<d-r$, or top-only, with $z>r$.

Consider a connected chain from bottom to top that contains no bridging sphere. It begins with a bottom-only sphere and ends with a top-only sphere. Somewhere along it, a bottom-only sphere must be followed by a top-only one, and these two overlap. That pair is already a complete path. Breakdown therefore occurs if and only if there is a bridging sphere or an overlapping pair of this kind. For $d>2r$ the argument fails, because a sphere with $r<z<d-r$ touches neither interface and may be needed in the middle of a chain.

\subsection{Mean number of joining pairs}

Take $r\le d\le2r$ and define $h=d-r$. The bottom-only centre lies at $0<z_1<h$, and the top-only centre at $r<z_2<d$. The spheres overlap if the distance between their centres is at most $2r$. For height difference $u=z_2-z_1$, the lateral separation can be at most $\sqrt{4r^2-u^2}$, so the second centre may lie in a disc of area $\pi(4r^2-u^2)$. This area is not negative, since $u\le d\le2r$.

The two height ranges are disjoint, so the density of such ordered pairs is $\rho^2$. Integration over the lateral position of the first centre gives $A$, apart from edge effects:
\begin{equation}
N_2=\rho^2A\int_0^h dz_1\int_r^d dz_2\,
\pi\left[4r^2-(z_2-z_1)^2\right].
\label{eq:pairint}
\end{equation}
Both ranges have length $h$. Measure each height from the middle of its range:
\begin{equation}
z_1=\frac h2-\alpha,\qquad z_2=r+\frac h2+\beta,
\qquad -\frac h2\le\alpha,\beta\le\frac h2.
\end{equation}
Then $z_2-z_1=r+\alpha+\beta$, and
\begin{equation}
(z_2-z_1)^2=r^2+2r(\alpha+\beta)+\alpha^2+\beta^2+2\alpha\beta .
\end{equation}
The terms odd in $\alpha$ or $\beta$ integrate to zero. The squares give
\begin{equation}
\iint(\alpha^2+\beta^2)\,d\alpha\,d\beta
=2h\int_{-h/2}^{h/2}\alpha^2\,d\alpha
=2h\,\frac{h^3}{12}=\frac{h^4}{6}.
\end{equation}
Equation (\ref{eq:pairint}) becomes
\begin{align}
N_2&=\pi\rho^2A\left[4r^2h^2-r^2h^2-\frac{h^4}{6}\right]\nonumber\\
&=\pi\rho^2Ah^2\left(3r^2-\frac{h^2}{6}\right).
\label{eq:N2}
\end{align}
At a hard lateral edge some of the discs are cut off. For centres confined to $A$, (\ref{eq:N2}) is then an upper estimate.

\subsection{A bound on the missing probability}

Bridging and non-bridging defects are independent. To see this, write the probability of $k$ bridging and $m$ non-bridging defects as a Poisson factor times a binomial factor:
\begin{align}
P(k,m)&=e^{-M}\frac{M^{k+m}}{(k+m)!}\,
\frac{(k+m)!}{k!\,m!}\,p^k(1-p)^m\nonumber\\
&=\left[e^{-Mp}\frac{(Mp)^k}{k!}\right]
\left[e^{-M(1-p)}\frac{[M(1-p)]^m}{m!}\right].
\end{align}
The two counts factorize. Given $m$, the non-bridging centres are uniform in their own region, whatever the value of $k$. Let $K$ be the number of joining pairs. The total breakdown probability is
\begin{equation}
P_{\rm tot}=1-e^{-N_1}[1-P(K\ge1)]
=P_1+e^{-N_1}P(K\ge1).
\end{equation}
Since $K$ is a non-negative integer, its mean is at least $P(K\ge1)$. Hence
\begin{equation}
0\le P_{\rm tot}-P_1\le e^{-N_1}N_2.
\label{eq:bound}
\end{equation}

At $d=r$, $h=0$ and no pairs are needed, because every defect bridges. As $d$ approaches $2r$ at fixed density, $N_1$ tends to zero while $N_2$ tends to $17\pi\rho^2Ar^4/6$. Pair paths then dominate, and $P_1$ no longer approximates the total probability. At low density the crossover $N_1=N_2$ lies at $2r-d\approx17\pi\rho r^4/6$. For $r=0.45$ nm and $\rho=2\times10^{-4}\ \mathrm{nm^{-3}}$ this is only $7\times10^{-5}$ nm, whereas at $\rho=0.20\ \mathrm{nm^{-3}}$ the crossover lies near 0.06 nm. The condition $d\le2r$ makes (\ref{eq:main}) correct for single-defect paths, but it does not by itself make pairs negligible.

A connectivity search tested this at a high density, $\rho=0.20\ \mathrm{nm^{-3}}$, with $r=0.45$ nm and $d=0.80$ nm in a laterally periodic box of side 6.0 nm. In all 12000 random samples, breakdown occurred exactly when there was a bridging sphere or a joining pair. The sampled mean number of pairs was $0.319\pm0.006$ (one standard error), against 0.325 from (\ref{eq:N2}). Pairs added 0.118 to the breakdown probability, below the bound of 0.158. Apart from sampling error, the gap between these values arises because one sample can contain several pairs, which raises $N_2$ but counts as one breakdown.

\section{Worked example: a thin SiO$_2$ layer}

Take $d=0.70$ nm, $r=0.45$ nm, a square device of side 100 nm, and $\rho=2.0\times10^{17}\ \mathrm{cm^{-3}}$. Since $1\ \mathrm{cm^3}=10^{21}\ \mathrm{nm^3}$, the density is $2.0\times10^{-4}\ \mathrm{nm^{-3}}$. The thickness lies between $r$ and $2r=0.90$ nm. The bridging window runs from 0.25 to 0.45 nm, so $w=0.20$ nm, and
\begin{align}
M&=(2.0\times10^{-4})(10^4)(0.70)=1.40,\\
p&=0.20/0.70=0.286,\\
N_1&=(2.0\times10^{-4})(10^4)(0.20)=0.40,\\
P_1&=1-e^{-0.40}=0.330.
\end{align}
Random placement of spheres in 300000 devices gave 0.3288, against 0.3297 from the formula. The difference is about one binomial standard error. The density for 63\% probability is $\rho_{63}=5.0\times10^{17}\ \mathrm{cm^{-3}}$.

With $\rho$, $A$ and $r$ held fixed, $P_1$ falls from 0.55 at $d=0.50$ nm to 0.18 at 0.80 nm and to zero at 0.90 nm. The total number of defects grows with thickness in this comparison, but the bridging window shrinks. The zero at 0.90 nm refers to single-defect paths; joining pairs remain possible.

For the main example, $N_2=4.7\times10^{-5}$. By (\ref{eq:bound}), pairs add at most $3.1\times10^{-5}$ to the probability, so the single-defect result is an excellent approximation to the model's total breakdown probability here.

\section{Sensitivity and neglected effects}

The window is a small difference between two larger lengths. At fixed $\rho$ and $A$,
\begin{equation}
\frac{\delta N_1}{N_1}=\frac{2\,\delta r-\delta d}{w}.
\end{equation}
An error of 0.05 nm in $r$ therefore changes $N_1$ by 50\%, and the same error in $d$ changes it by 25\%. Lowering or raising $r$ by 0.05 nm gives $P_1=0.18$ or 0.45. Raising or lowering $d$ by 0.05 nm gives 0.26 or 0.39. Quoting the third digit of $P_1$ is useful for checking code, but not for predicting a device.

Thickness roughness has a much smaller effect if it varies slowly along the film, the mean thickness is known and most of the film has a thickness between $r$ and $2r$, as in this example. For variations slow on the scale of $r$, $w$ is replaced by its average over the device. Where $w=2r-d$ holds, the average depends only on the mean thickness. The correction comes from places with $d>2r$, where the width is zero instead of negative, and places with $d<r$, where it is limited to $d$. For a normal distribution with an rms width of 0.10 nm, the mean window in this slow limit is 0.2004 nm and $P_1$ remains 0.330. This assumes that the device spans many correlation lengths. If instead the thickness is uniform within each device and varies by 0.10 nm rms between devices, the average $P_1$ is 0.318. Faster roughness widens the window, because a sphere reaches an interface of slope $s$ over a height $r\sqrt{1+s^2}$. For rms height $\sigma$ and correlation $e^{-x^2/\lambda^2}$, $\langle s^2\rangle=4\sigma^2/\lambda^2$ and the window grows by about $2r\sigma^2/\lambda^2$. This holds for one rough interface, or for two independent ones with rms thickness variation $\sigma$, and for $\sigma=0.10$ nm it raises $P_1$ to about 0.34 for $\lambda=1.0$ nm and to 0.37--0.38 for $\lambda=0.5$ nm. Correlated interfaces behave differently: at $\lambda=0.5$ nm, $P_1$ is about 0.35 for mirror-image interfaces with the same thickness spread, and about 0.41 for parallel interfaces of rms height 0.10 nm and constant vertical thickness. The density $\rho$ has been held uniform here, although in a stressed film it may depend on the local thickness.

The defect density may also differ between devices. Let it be $\rho S$, where $S$ has a gamma distribution with mean one and shape $a$. Averaging the survival probability gives
\begin{align}
\langle e^{-N_1S}\rangle
&=\frac{a^a}{\Gamma(a)}\int_0^\infty s^{a-1}e^{-(a+N_1)s}\,ds
\nonumber\\
&=\left(\frac{a}{a+N_1}\right)^a
=\left(1+\frac{N_1}{a}\right)^{-a}.
\end{align}
For $a=2$, the failure probability is $1-1.2^{-2}=0.306$, which is 7\% lower than $P_1$ relative to $P_1$.

Finally, spheres centred just outside the lateral boundary could reach into the device. Their centres must lie within $r$ of it, so for side $L$ the added area is at most $4Lr+\pi r^2$. This raises $N_1$ by no more than 1.8\%.

\section{Use for real gate stacks}

The thickness is roughly that of the SiO$_2$ layer between silicon and a high-permittivity gate dielectric, and the radius is of the size used in percolation models of SiO$_2$. The density and area are round choices that make the probability easy to read; they are not measured device data. The assumption most exposed in a real film is the sharply defined conducting sphere in a continuous medium. The window of 0.20 nm is comparable with a Si--O bond length, roughly 0.16 nm. The effect of atomic discreteness has not been calculated, but the 0.05 nm change in radius shows its possible importance: it moves $P_1$ between 0.18 and 0.45. In a complete stack, a path through this layer also leaves the other dielectric in place.

A geometric path need not appear as a clear jump in current. Suppose 0.50 V falls across the layer, giving a field $F=7.1$ MV/cm. For a barrier $\phi=3.1$ eV and a tunnelling mass $m=0.50\,m_e$, the WKB exponent is
\begin{align}
G&=\frac{2\sqrt{2m}}{\hbar}\int_0^d\sqrt{\phi-eFz}\,dz\nonumber\\
&=\frac{4\sqrt{2m}}{3\hbar eF}
\left[\phi^{3/2}-(\phi-eFd)^{3/2}\right]=8.56,
\end{align}
so the transmission is $e^{-G}=1.9\times10^{-4}$. With relative permittivity 3.9, Gauss's law gives a sheet electron density $n_s=3.9\,\varepsilon_0F/e=1.5\times10^{13}\ \mathrm{cm^{-2}}$, if all the charge is mobile electrons. An assumed attempt rate $f=5\times10^{13}\ \mathrm{s^{-1}}$ then gives a current density $en_sfe^{-G}$ of about $2\times10^4\ \mathrm{A/cm^2}$, or about 2 $\mu$A for the device. This is an order-of-magnitude estimate for the layer alone; a second dielectric in series would reduce it. It places the electrons at the band edge and omits the WKB prefactor. At this sheet density and 300 K, confinement in Si(100) raises the lowest heavy-mass subband by about 0.25 eV. Including this shift, the prefactor and the light-mass valleys gives about 7--8.5 $\mu$A, depending on the gate and the depletion charge. In this estimate the light-mass electrons tunnel roughly three to four and a half times faster and carry most of the current, which assumes that the large in-plane wave vector of their valleys is not conserved in the amorphous oxide; the heavy-mass valleys alone give 2--3 $\mu$A. The value is sensitive to the inputs: a tunnelling mass of $0.3\,m_e$ or $0.6\,m_e$ multiplies the transmission by about 7 or 0.4, and a thickness spread of 0.10 nm rms raises the mean transmission by a factor of about 2.1, and the current by about 2.6 if $n_s$ follows the local field at fixed voltage.

One fully open, spin-degenerate quantum channel carries at most $2e^2V/h$, where $eV$ is the difference of the Fermi levels on its two sides. For $V=0.50$ V this is 39 $\mu$A, a value that requires filled source states over the whole 0.5 eV window. This $V$ need not equal the drop across the oxide: for a gate Fermi level 3.1 eV below the oxide conduction band it would be about 0.8 V here. In the electron layer above, the Fermi level lies only about 0.05 eV above the lowest subband, and a fully open channel fed from that subband carries about 4 $\mu$A. A defect path that carries between a few per cent and a quarter of 39 $\mu$A would be comparable with the tunnelling background of this device, so even a well-conducting path need not stand out. The background grows with area: even the 2 $\mu$A estimate equals one open channel at a side of about 400 nm. Equation (\ref{eq:main}) gives only the probability that a single-defect connection exists in the sphere model. Comparing it with electrical failure data also requires a conductance for the connection and a stated current criterion. The inputs and the main results of the example are collected in the numerical output that follows.

\section*{Calculated quantities}
\begin{verbatim}
Oxide thickness d = 0.70 nm
Defect radius r = 0.45 nm
Device side = 100 nm; area A = 10000 nm^2
Defect density rho = 2.0e+17 cm^-3
Defect density rho = 2.0e-04 nm^-3
Bridging window from z = 0.25 nm to z = 0.45 nm
Window width 2r-d = 0.20 nm
Mean number of all defects = 1.400
Bridging chance of one defect = 0.2857
Mean number of bridging defects N1 = 0.4000
Single-defect probability P1 = 0.3297
P1 from explicit Poisson sum = 0.3297
P1 from random placement = 0.3288
Number of sampled devices = 300000
Density for P1 = 1-1/e: 5.00e+17 cm^-3
Scan: d = 0.50 nm, P1 = 0.5507
Scan: d = 0.60 nm, P1 = 0.4512
Scan: d = 0.70 nm, P1 = 0.3297
Scan: d = 0.80 nm, P1 = 0.1813
Scan: d = 0.90 nm, P1 = 0.0000
Mean number of joining pairs N2 = 4.69e-05
Ratio N2/N1 = 1.17e-04
Bound on probability added by pairs = 3.14e-05
Dense test: d = 0.80 nm, rho = 0.20 nm^-3
Dense test: box side = 6.0 nm, trials = 12000
Dense test: N2 formula = 0.3253
Dense test: N2 sampled = 0.3193
Dense test: standard error of N2 = 0.0058
Dense test: added probability sampled = 0.1184
Dense test: added probability bound = 0.1584
Radius changed to 0.40 nm: P1 = 0.1813
Radius changed to 0.50 nm: P1 = 0.4512
Thickness changed to 0.65 nm: P1 = 0.3935
Thickness changed to 0.75 nm: P1 = 0.2592
Thickness roughness (rms) = 0.10 nm
Mean window width with roughness = 0.2004 nm
P1 with roughness = 0.3303
Gamma shape for density variation = 2.0
P1 with density variation = 0.3056
Upper bound on edge increase of N1 = 1.81 %
Oxide voltage = 0.50 V
Oxide field = 7.14 MV/cm
Barrier = 3.1 eV; mass = 0.50 m_e
Relative permittivity = 3.9
Assumed attempt rate = 5.0e+13 s^-1
Sheet electron density = 1.54e+13 cm^-2
WKB exponent = 8.56
WKB transmission = 1.92e-04
Tunnelling current density = 2.4e+04 A/cm^2
Tunnelling current of device = 2.36 uA
Current of one open channel = 38.7 uA
\end{verbatim}
